# Oxygen areal densities and interface-dipole flat-band shifts for Al2O3 and La2O3: a program that tests the result

```python
# Result under test: oxygen areal densities sigma = (nu*N_A/V_m)^(2/3) and the
# flat-band shift of a gate / high-k oxide / SiO2 / Si stack,
#   shift = (e/eps0) * Z * x * d / kappa_d,   x = f*(sigma_highk - sigma_SiO2)/2,
# where nu = oxygens per formula unit, V_m = molar volume, Z = 2 is the ion charge,
# x = ions moved per area from the high-k oxide into SiO2, d = dipole length,
# kappa_d = relative permittivity of the dipole layer, f = transfer fraction.
# Lengths are in nm, potentials in V, charges in units of e.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

COULOMB = const.e / const.epsilon_0 * 1e9       # e/eps0 in V nm
Z = 2
DIPOLE_LENGTH = 0.2
KAPPA_D = 5.0
FRACTION = 0.15
KAPPA_SIO2 = 3.9
T_SIO2, T_HIGHK = 1.0, 3.0
STEP = 0.02
FIXED_CHARGE = 0.01                            # per nm^2
BREAKDOWN = 10.0                               # MV/cm, rough, SiO2
V_SIO2 = 27.0                                  # cm^3/mol, rough
OXIDES = {"Al2O3": (26.0, 9.0), "La2O3": (50.0, 20.0)}  # V_m, kappa (rough)


def oxygen_density(molar_volume, oxygens):
    """Oxygen atoms per nm^3 from a molar volume in cm^3/mol."""
    return oxygens * const.N_A / (molar_volume * 1e21)


def areal_density(molar_volume, oxygens):
    return oxygen_density(molar_volume, oxygens) ** (2 / 3)


SIGMA_SIO2 = areal_density(V_SIO2, 2)


def moved_ions(sigma, fraction=FRACTION):
    return fraction * (sigma - SIGMA_SIO2) / 2


def dipole_shift(x):
    return COULOMB * Z * x * DIPOLE_LENGTH / KAPPA_D


def solve_stack(q_ox, q_hk, kappa_hk, t_ox=T_SIO2, t_hk=T_HIGHK,
                halves=(KAPPA_D, KAPPA_D), surface_slope=0.0):
    """Finite-volume Poisson solution from Si (z=0) to the gate.

    q_ox and q_hk are sheet charges at the two edges of the dipole layer.
    Returns the gate potential at which kappa*dphi/dz at the Si surface equals
    surface_slope, and the field energy per area in eV/nm^2."""
    n_ox, n_hk = round(t_ox / STEP), round(t_hk / STEP)
    n_half = round(DIPOLE_LENGTH / 2 / STEP)
    kappa = np.concatenate([np.full(n_ox, KAPPA_SIO2), np.full(n_half, halves[0]),
                            np.full(n_half, halves[1]), np.full(n_hk, kappa_hk)])
    n = len(kappa)
    charge = np.zeros(n + 1)
    charge[n_ox] += q_ox
    charge[n_ox + 2 * n_half] += q_hk
    matrix = (np.diag(-(kappa[:-1] + kappa[1:])) + np.diag(kappa[1:-1], 1)
              + np.diag(kappa[1:-1], -1))

    def potential(gate):
        rhs = -COULOMB * charge[1:-1] * STEP
        rhs[-1] -= kappa[-1] * gate
        return np.concatenate([[0.0], np.linalg.solve(matrix, rhs), [gate]])

    def slope(gate):
        return kappa[0] * potential(gate)[1] / STEP

    s0, s1 = slope(0.0), slope(1.0)
    gate = (surface_slope - s0) / (s1 - s0)
    field = np.diff(potential(gate)) / STEP
    return gate, 0.5 * np.sum(kappa * field**2) * STEP / COULOMB


# Unit check: e/eps0 equals 4*pi hartree*bohr per unit charge.
hartree_ev = const.value("Hartree energy in eV")
bohr_nm = const.value("Bohr radius") * 1e9
assert abs(4 * np.pi * hartree_ev * bohr_nm / COULOMB - 1) < 1e-7

# Areal density: count atoms in a tilted slab of a close-packed oxygen lattice.
density_al = oxygen_density(OXIDES["Al2O3"][0], 3)
sigma_al = areal_density(OXIDES["Al2O3"][0], 3)
a = (4 / density_al) ** (1 / 3)
axis = np.arange(-15, 16)
corners = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T
basis = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
points = a * (corners[:, None, :] + basis[None]).reshape(-1, 3)


def count_in_slab(normal, thickness, offsets, radius):
    normal = np.array(normal, float) / np.linalg.norm(normal)
    height = points @ normal
    inside = np.sum(points**2, axis=1) - height**2 < radius**2
    heights = height[inside]
    counts = [np.sum(np.abs(heights - z) < thickness / 2) for z in offsets]
    return np.mean(counts) / (np.pi * radius**2)


slab_count = count_in_slab((1, .37, .71), density_al ** (-1 / 3),
                           np.linspace(-4 * a, 4 * a, 201), 10 * a)
assert abs(slab_count / sigma_al - 1) < 0.02    # finite-disc edge error
plane_ratio = {}
for name, normal, u, v in (("111", (1, 1, 1), (1, -1, 0), (0, 1, -1)),
                           ("100", (1, 0, 0), (0, 1, 1), (0, 1, -1))):
    cell_area = np.linalg.norm(np.cross(np.array(u) * a / 2, np.array(v) * a / 2))
    counted = count_in_slab(normal, 1e-6, [0.0], 13 * a)
    assert abs(counted * cell_area - 1) < 0.03  # finite-disc edge error
    plane_ratio[name] = 1 / cell_area / sigma_al

# Full equalisation: move ions one at a time across a finite patch.
patch = 1000.0
left, right, moves = round(sigma_al * patch), round(SIGMA_SIO2 * patch), 0
while left > right:
    left, right, moves = left - 1, right + 1, moves + 1
assert abs(moves / patch - moved_ions(sigma_al, 1.0)) < 2 / patch

# Flat-band shifts, thickness independence, rigid shift, fixed charge, energy.
results = {}
for name, (volume, kappa_hk) in OXIDES.items():
    sigma = areal_density(volume, 3)
    x = moved_ions(sigma)
    shift = dipole_shift(x)
    solved, _ = solve_stack(-Z * x, Z * x, kappa_hk)
    thick, _ = solve_stack(-Z * x, Z * x, kappa_hk, t_ox=2.0, t_hk=5.0)
    biased, _ = solve_stack(-Z * x, Z * x, kappa_hk, surface_slope=0.7)
    bare, _ = solve_stack(0, 0, kappa_hk, surface_slope=0.7)
    assert abs(solved - shift) < 1e-7
    assert abs(thick - shift) < 1e-7
    assert abs(biased - bare - shift) < 1e-7
    fixed, _ = solve_stack(0, FIXED_CHARGE, kappa_hk)
    fixed_thick, _ = solve_stack(0, FIXED_CHARGE, kappa_hk, t_hk=2 * T_HIGHK)
    assert abs(fixed + COULOMB * FIXED_CHARGE * T_HIGHK / kappa_hk) < 1e-7
    assert abs(fixed_thick - 2 * fixed) < 1e-7
    dx = 1e-3
    up = solve_stack(-Z * (x + dx), Z * (x + dx), kappa_hk)[1]
    down = solve_stack(-Z * (x - dx), Z * (x - dx), kappa_hk)[1]
    assert abs((up - down) / (2 * dx) - Z * shift) < 1e-5
    stepped, _ = solve_stack(-Z * x, Z * x, kappa_hk, halves=(KAPPA_SIO2, kappa_hk))
    distance = T_SIO2 + DIPOLE_LENGTH / 2
    rms = (COULOMB / (4 * np.pi) * Z * DIPOLE_LENGTH / (KAPPA_D * distance)
           * np.sqrt(np.pi * abs(x) / 2))
    results[name] = dict(sigma=sigma, x=x, shift=shift, fixed=fixed,
                         stepped=stepped, rms=rms,
                         full=dipole_shift(moved_ions(sigma, 1.0)))
al, la = results["Al2O3"], results["La2O3"]
assert al["shift"] > 0 > la["shift"]

# Critical molar volume of an M2O3 oxide, by root search.
critical = brentq(lambda v: areal_density(v, 3) - SIGMA_SIO2, 10, 100)
assert abs(critical - 1.5 * V_SIO2) < 1e-8

# Lateral fluctuations: random pairs of point charges in a uniform dielectric,
# summed directly, without images in the silicon or the gate.
rng = np.random.default_rng(7)
samples, radius = 20000, 12.0
counts = rng.poisson(al["x"] * np.pi * radius**2, samples)
rho2 = radius**2 * rng.random(counts.sum())
near, far = T_SIO2, T_SIO2 + DIPOLE_LENGTH
pair = COULOMB * Z / (4 * np.pi * KAPPA_D) * (1 / np.sqrt(rho2 + far**2)
                                              - 1 / np.sqrt(rho2 + near**2))
sums = np.bincount(np.repeat(np.arange(samples), counts), pair, minlength=samples)
sampled_rms = np.std(sums)
assert abs(sampled_rms / al["rms"] - 1) < 0.05  # finite dipole length and sampling

# Sensitivity to film density.
V_FILM = 33.0                                  # cm^3/mol, rough deposited alumina
V_LA_DENSE = 0.95 * OXIDES["La2O3"][0]
film_sigma = areal_density(V_FILM, 3)
film_shift = dipole_shift(moved_ions(film_sigma))
dense_shift = dipole_shift(moved_ions(areal_density(V_LA_DENSE, 3)))
assert film_shift > 0 > dense_shift

print(f"e/eps0 = {COULOMB:.3f} V nm")
print(f"dipole length = {DIPOLE_LENGTH} nm, kappa_d = {KAPPA_D}, f = {FRACTION}")
print(f"SiO2 thickness = {T_SIO2} nm, high-k thickness = {T_HIGHK} nm")
print(f"SiO2: V_m = {V_SIO2} cm^3/mol, kappa = {KAPPA_SIO2}")
print(f"SiO2: oxygen density = {oxygen_density(V_SIO2, 2):.2f} nm^-3")
print(f"SiO2: sigma = {SIGMA_SIO2:.2f} nm^-2 = {SIGMA_SIO2 * 1e14:.3e} cm^-2")
for name, r in results.items():
    volume, kappa_hk = OXIDES[name]
    print(f"{name}: V_m = {volume} cm^3/mol, kappa = {kappa_hk}")
    print(f"{name}: oxygen density = {oxygen_density(volume, 3):.2f} nm^-3")
    print(f"{name}: sigma = {r['sigma']:.2f} nm^-2 = {r['sigma'] * 1e14:.3e} cm^-2")
    print(f"{name}: sigma/sigma_SiO2 = {r['sigma'] / SIGMA_SIO2:.3f}")
    print(f"{name}: sigma - sigma_SiO2 = {r['sigma'] - SIGMA_SIO2:+.2f} nm^-2")
    print(f"{name}: ions moved into SiO2, x = {r['x']:+.3f} nm^-2")
    print(f"{name}: flat-band shift = {r['shift']:+.3f} V")
    print(f"{name}: shift at full equalisation f=1 = {r['full']:+.2f} V")
    print(f"{name}: smeared-sheet energy per further ion = {Z * abs(r['shift']):.2f} eV")
    print(f"{name}: smeared-sheet energy per further ion at f=1 = {Z * abs(r['full']):.2f} eV")
    print(f"{name}: shift with stepped permittivity = {r['stepped']:+.3f} V")
    print(f"{name}: shift from fixed charge alone = {r['fixed']:+.3f} V")
    print(f"{name}: fixed/dipole sheet charge = {FIXED_CHARGE / abs(Z * r['x']):.3f}")
    print(f"{name}: laterally averaged dipole-layer field = "
          f"{abs(r['shift']) / DIPOLE_LENGTH * 10:.1f} MV/cm")
    print(f"{name}: rms potential at Si depth (random dipoles, uniform dielectric) = {r['rms']:.3f} V")
print(f"ratio of shifts Al2O3/La2O3 = {al['shift'] / la['shift']:.2f}")
print(f"critical M2O3 molar volume = {critical:.1f} cm^3/mol")
print(f"fixed charge assumed = {FIXED_CHARGE * 1e14:.1e} cm^-2")
print(f"rough SiO2 breakdown field = {BREAKDOWN:.0f} MV/cm")
print(f"Al2O3 film, V_m = {V_FILM} cm^3/mol: sigma = {film_sigma:.2f} nm^-2")
print(f"Al2O3 film: flat-band shift = {film_shift:+.3f} V")
print(f"La2O3, V_m = {V_LA_DENSE:.1f} cm^3/mol: shift = {dense_shift:+.3f} V")
print(f"tilted-slab count / sigma (Al2O3 density) = {slab_count / sigma_al:.3f}")
print(f"fcc oxygen (111) plane density / sigma = {plane_ratio['111']:.3f}")
print(f"fcc oxygen (100) plane density / sigma = {plane_ratio['100']:.3f}")
print(f"Al2O3: sampled rms potential at Si depth (same model) = {sampled_rms:.3f} V")
print("checks complete")
```

Output:

```
e/eps0 = 18.095 V nm
dipole length = 0.2 nm, kappa_d = 5.0, f = 0.15
SiO2 thickness = 1.0 nm, high-k thickness = 3.0 nm
SiO2: V_m = 27.0 cm^3/mol, kappa = 3.9
SiO2: oxygen density = 44.61 nm^-3
SiO2: sigma = 12.58 nm^-2 = 1.258e+15 cm^-2
Al2O3: V_m = 26.0 cm^3/mol, kappa = 9.0
Al2O3: oxygen density = 69.49 nm^-3
Al2O3: sigma = 16.90 nm^-2 = 1.690e+15 cm^-2
Al2O3: sigma/sigma_SiO2 = 1.344
Al2O3: sigma - sigma_SiO2 = +4.32 nm^-2
Al2O3: ions moved into SiO2, x = +0.324 nm^-2
Al2O3: flat-band shift = +0.469 V
Al2O3: shift at full equalisation f=1 = +3.13 V
Al2O3: smeared-sheet energy per further ion = 0.94 eV
Al2O3: smeared-sheet energy per further ion at f=1 = 6.26 eV
Al2O3: shift with stepped permittivity = +0.431 V
Al2O3: shift from fixed charge alone = -0.060 V
Al2O3: fixed/dipole sheet charge = 0.015
Al2O3: laterally averaged dipole-layer field = 23.5 MV/cm
Al2O3: rms potential at Si depth (random dipoles, uniform dielectric) = 0.075 V
La2O3: V_m = 50.0 cm^3/mol, kappa = 20.0
La2O3: oxygen density = 36.13 nm^-3
La2O3: sigma = 10.93 nm^-2 = 1.093e+15 cm^-2
La2O3: sigma/sigma_SiO2 = 0.869
La2O3: sigma - sigma_SiO2 = -1.65 nm^-2
La2O3: ions moved into SiO2, x = -0.124 nm^-2
La2O3: flat-band shift = -0.179 V
La2O3: shift at full equalisation f=1 = -1.19 V
La2O3: smeared-sheet energy per further ion = 0.36 eV
La2O3: smeared-sheet energy per further ion at f=1 = 2.39 eV
La2O3: shift with stepped permittivity = -0.137 V
La2O3: shift from fixed charge alone = -0.027 V
La2O3: fixed/dipole sheet charge = 0.040
La2O3: laterally averaged dipole-layer field = 8.9 MV/cm
La2O3: rms potential at Si depth (random dipoles, uniform dielectric) = 0.046 V
ratio of shifts Al2O3/La2O3 = -2.62
critical M2O3 molar volume = 40.5 cm^3/mol
fixed charge assumed = 1.0e+12 cm^-2
rough SiO2 breakdown field = 10 MV/cm
Al2O3 film, V_m = 33.0 cm^3/mol: sigma = 14.42 nm^-2
Al2O3 film: flat-band shift = +0.200 V
La2O3, V_m = 47.5 cm^3/mol: shift = -0.138 V
tilted-slab count / sigma (Al2O3 density) = 1.002
fcc oxygen (111) plane density / sigma = 0.916
fcc oxygen (100) plane density / sigma = 0.794
Al2O3: sampled rms potential at Si depth (same model) = 0.075 V
checks complete
```
